# How the on/off ratio of a Schottky-barrier switch changes with temperature: a program that tests the result

```python
"""Thermionic on/off ratio of a two-state Schottky contact.

Result under test: if the states differ only by a temperature-independent
barrier shift D, then R(T) = J_on/J_off = exp(D/kT), hence
R(T2) = R(T1)**(T1/T2); R(300 K) = 1000 gives R(400 K) = 178.
J: current density, kT: thermal energy, barriers in eV, forward bias > 0.
Example: rough typical parameters of a metal contact on n-type GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q, kB, hbar = const.e, const.k, const.hbar
T_COLD, T_HOT = 300.0, 400.0            # K
RATIO_COLD = 1000.0
BARRIER_OFF = 0.90                      # eV
READ_BIAS = 0.10                        # V
REL_MASS, REL_PERM = 0.20, 9.5
DOPING = 1e22                           # m^-3
MOBILITY_COLD = 0.05                    # m^2/Vs at 300 K
LAYER = 1e-6                            # m, undepleted layer in series
BREAKDOWN = 3.0                         # MV/cm, rough
mass = REL_MASS * const.m_e
eps = REL_PERM * const.epsilon_0


def thermal(T):
    """Thermal energy in eV."""
    return kB * T / q


nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = 4.5 * (nodes + 1), 4.5 * weights


def current_integral(barrier, T, bias=READ_BIAS, m=mass):
    """Net flux over the barrier top by k-space quadrature, in A/cm^2."""
    scale = np.sqrt(2 * m * kB * T) / hbar
    kz, kp = scale * nodes[:, None], scale * nodes[None, :]
    energy = barrier / thermal(T) + nodes[:, None]**2 + nodes[None, :]**2
    occupation = expit(bias / thermal(T) - energy) - expit(-energy)
    integrand = 2 * np.pi * kp * hbar * kz / m * occupation
    total = scale**2 * np.sum(weights[:, None] * weights * integrand)
    return q * 2 / (2 * np.pi)**3 * total * 1e-4


richardson = q * mass * kB**2 / (2 * np.pi**2 * hbar**3) * 1e-4


def current_formula(barrier, T, bias=READ_BIAS):
    """Closed thermionic formula, in A/cm^2."""
    return (richardson * T**2 * np.exp(-barrier / thermal(T))
            * np.expm1(bias / thermal(T)))


def ratio_integral(shift, T, bias=READ_BIAS, mass_factor=1.0):
    on = current_integral(BARRIER_OFF - shift, T, bias, mass_factor * mass)
    return on / current_integral(BARRIER_OFF, T, bias)


def find_shift(mass_factor=1.0):
    """Shift that gives the stated cold ratio, from the integral alone."""
    return brentq(lambda s: np.log(
        ratio_integral(s, T_COLD, mass_factor=mass_factor) / RATIO_COLD),
        0.05, 0.4, xtol=1e-13)


# Main result: closed formulas against the k-space integral.
shift = thermal(T_COLD) * np.log(RATIO_COLD)
ratio_hot = RATIO_COLD**(T_COLD / T_HOT)
barrier_on = BARRIER_OFF - shift
for T in (T_COLD, T_HOT):
    for barrier in (BARRIER_OFF, barrier_on):
        for bias in (READ_BIAS, -0.5):
            assert np.isclose(current_integral(barrier, T, bias),
                              current_formula(barrier, T, bias),
                              rtol=1e-6, atol=0)
shift_found = find_shift()
assert abs(shift_found - shift) < 1e-7
for bias in (READ_BIAS, -0.5):
    hot_found = ratio_integral(shift_found, T_HOT, bias)
    assert abs(hot_found / ratio_hot - 1) < 1e-6
    assert round(hot_found) == 178

J = {(name, T): current_integral(b, T)
     for name, b in (("off", BARRIER_OFF), ("on", barrier_on))
     for T in (T_COLD, T_HOT)}
growth_off = J["off", T_HOT] / J["off", T_COLD]
growth_on = J["on", T_HOT] / J["on", T_COLD]
assert growth_off > growth_on > 1
assert np.isclose(growth_off / growth_on, RATIO_COLD / ratio_hot, rtol=1e-6)

# Broken conditions: unequal prefactors, and a shift that drifts.
PREFACTOR_RATIO = 2.0
shift_prefactor = find_shift(PREFACTOR_RATIO)
hot_prefactor = ratio_integral(shift_prefactor, T_HOT,
                               mass_factor=PREFACTOR_RATIO)
assert np.isclose(hot_prefactor, PREFACTOR_RATIO**(1 - T_COLD / T_HOT)
                  * ratio_hot, rtol=1e-6)
DRIFT = -1e-4                           # eV/K
drift_total = DRIFT * (T_HOT - T_COLD)
hot_drift = ratio_integral(shift + drift_total, T_HOT)
assert np.isclose(hot_drift, ratio_hot * np.exp(drift_total / thermal(T_HOT)),
                  rtol=1e-6)


# Neglected effects: image force, tunnelling, diffusion.
# The tunnel factor is a rough upper estimate: it takes exp(-S), with S the
# tunnel exponent, as the transmission right up to the barrier top, and it
# leaves out reflection above the top, which can bring the factor below 1.
def band_density(T):
    return 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5


def mobility(T):
    """Rough phonon-limited fall of the mobility with temperature."""
    return MOBILITY_COLD * (T / T_COLD)**-1.5


def tunnel_exponent(energies, x, potential):
    """Twice the WKB decay integral; energies in eV, x in m."""
    excess = np.maximum(potential[None, :] - energies[:, None], 0)
    return 2 * trapezoid(np.sqrt(2 * mass * q * excess) / hbar, x, axis=1)


def junction(barrier, T):
    """Depletion barrier with image force, and its current factors."""
    kT = thermal(T)
    bending = barrier - kT * np.log(band_density(T) / DOPING) - READ_BIAS
    width = np.sqrt(2 * eps * bending / (q * DOPING))
    x = np.linspace(0, width, 5001)[1:]
    potential = bending * (1 - x / width)**2 - q / (16 * np.pi * eps * x)
    peak = int(np.argmax(potential))
    top = potential[peak]
    depth = np.linspace(0, 0.3, 401)
    exponent = tunnel_exponent(top - depth, x, potential)
    tunnel = 1 + trapezoid(np.exp(depth / kT - exponent), depth) / kT
    v_emit = np.sqrt(kB * T / (2 * np.pi * mass))
    v_diff = mobility(T) * kT / trapezoid(
        np.exp((potential[peak:] - top) / kT), x[peak:])
    lowering = bending - top
    factor = np.exp(lowering / kT) * tunnel / (1 + tunnel * v_emit / v_diff)
    return dict(bending=bending, width=width, field=2 * bending / width,
                lowering=lowering, tunnel=tunnel, v_emit=v_emit,
                v_diff=v_diff, diffusion=1 / (1 + tunnel * v_emit / v_diff),
                factor=factor, x_top=x[peak], top=top, end=potential[-1])


states = {(name, T): junction(b, T)
          for name, b in (("off", BARRIER_OFF), ("on", barrier_on))
          for T in (T_COLD, T_HOT)}
tunnel_energy = hbar / 2 * np.sqrt(DOPING / (mass * eps))   # eV
for (name, T), s in states.items():
    # Numerical barrier top against the constant-field image-force formula.
    assert np.isclose(s["lowering"], np.sqrt(q * s["field"]
                      / (4 * np.pi * eps)), rtol=0.02)
    # WKB quadrature against the closed form for a bare parabolic barrier.
    x_bare = np.linspace(0, s["width"], 5001)
    bare = s["bending"] * (1 - x_bare / s["width"])**2
    numeric = tunnel_exponent(np.array([s["bending"] - 0.1]), x_bare, bare)[0]
    r = np.sqrt(0.1 / s["bending"])
    closed = s["bending"] / tunnel_energy * (r - (1 - r**2) * np.arctanh(r))
    assert np.isclose(numeric, closed, rtol=2e-3)

    # Drift-diffusion equation integrated from the barrier top to the bulk.
    def density_slope(z, y, s=s, T=T):
        xx = z * s["width"]
        slope = (-2 * s["bending"] / s["width"] * (1 - z)
                 + q / (16 * np.pi * eps * xx**2))
        source = s["v_emit"] / (mobility(T) * thermal(T))
        return s["width"] * (source - y * slope / thermal(T))
    solution = solve_ivp(density_slope, (s["x_top"] / s["width"], 1.0), [1.0],
                         rtol=1e-8, atol=1e-10)
    assert solution.success
    expected = (np.exp((s["top"] - s["end"]) / thermal(T))
                * (1 + s["v_emit"] / s["v_diff"]))
    assert np.isclose(solution.y[0, -1], expected, rtol=2e-3)


def ratio_corrected(shift_value, T):
    return (np.exp(shift_value / thermal(T))
            * junction(BARRIER_OFF - shift_value, T)["factor"]
            / junction(BARRIER_OFF, T)["factor"])


shift_reset = brentq(lambda s: np.log(ratio_corrected(s, T_COLD) / RATIO_COLD),
                     0.15, 0.22, xtol=1e-7)
hot_reset = ratio_corrected(shift_reset, T_HOT)
assert abs(hot_reset / ratio_hot - 1) < 0.10

series_drop = (J["on", T_HOT] * 1e4 * LAYER
               / (q * DOPING * mobility(T_HOT)))
peak_field = max(s["field"] for s in states.values()) * 1e-8
occupation_top = np.exp((READ_BIAS - barrier_on) / thermal(T_HOT))
leak_relative = brentq(lambda y: (RATIO_COLD + y) / (1 + y)
                       - 0.9 * RATIO_COLD, 0, 1)
assert series_drop < 1e-3 * thermal(T_HOT)
assert peak_field < 0.1 * BREAKDOWN
assert occupation_top < 1e-6

print(f"temperatures: {T_COLD:.0f} K and {T_HOT:.0f} K")
print(f"kT at 300 K: {1e3 * thermal(T_COLD):.3f} meV")
print(f"kT at 400 K: {1e3 * thermal(T_HOT):.3f} meV")
print(f"given ratio at 300 K: {RATIO_COLD:.0f}")
print(f"ln of given ratio: {np.log(RATIO_COLD):.4f}")
print(f"barrier shift: {shift:.4f} eV")
print(f"shift/kT at 400 K: {shift / thermal(T_HOT):.4f}")
print(f"ratio at 400 K, formula: {ratio_hot:.2f}")
print(f"ratio at 400 K, k-space integral: {hot_found:.2f}")
print(f"wrong linear scaling would give: {RATIO_COLD * T_COLD / T_HOT:.0f}")
print(f"relative mass: {REL_MASS:.2f}; permittivity: {REL_PERM:.1f}")
print(f"Richardson constant: {richardson:.2f} A/(cm^2 K^2)")
print(f"doping: {DOPING * 1e-6:.1e} cm^-3")
print(f"mobility at 300 K: {MOBILITY_COLD * 1e4:.0f} cm^2/Vs")
print(f"mobility at 400 K: {mobility(T_HOT) * 1e4:.0f} cm^2/Vs")
print(f"off barrier: {BARRIER_OFF:.4f} eV; on: {barrier_on:.4f} eV")
print(f"forward read voltage: {READ_BIAS:.2f} V")
for (name, T), value in J.items():
    print(f"J {name} at {T:.0f} K: {value:.3e} A/cm^2")
print(f"growth 300 to 400 K, off current: {growth_off:.1f} times")
print(f"growth 300 to 400 K, on current: {growth_on:.1f} times")
print(f"quotient of growth factors: {growth_off / growth_on:.3f}")
print(f"on/off prefactor ratio tried: {PREFACTOR_RATIO:.1f}")
print(f"  its shift: {shift_prefactor:.4f} eV")
print(f"  its ratio at 400 K: {hot_prefactor:.1f}")
print(f"shift drift tried: {1e3 * DRIFT:.2f} meV/K")
print(f"  its ratio at 400 K: {hot_drift:.1f}")
for (name, T), s in states.items():
    print(f"{name} {T:.0f} K: image lowering {1e3 * s['lowering']:.2f} meV")
    print(f"  tunnel factor {s['tunnel']:.3f},"
          f" diffusion factor {s['diffusion']:.3f}")
for T in (T_COLD, T_HOT):
    print(f"ratio at {T:.0f} K with these, same shift:"
          f" {ratio_corrected(shift, T):.1f}")
print(f"shift reset to give 1000 at 300 K: {shift_reset:.4f} eV")
print(f"ratio at 400 K after reset: {hot_reset:.1f}")
print(f"largest occupation at unlowered barrier top: {occupation_top:.1e}")
print(f"series layer thickness: {LAYER * 1e6:.1f} um")
print(f"series drop, on state, 400 K: {series_drop * 1e6:.2f} uV")
print(f"peak field: {peak_field:.3f} MV/cm")
print(f"rough breakdown field: {BREAKDOWN:.0f} MV/cm")
print("leakage that cuts the 300 K ratio by 10%:"
      f" {leak_relative * J['off', T_COLD]:.1e} A/cm^2")
print("no test failed")
```

It prints:

```
temperatures: 300 K and 400 K
kT at 300 K: 25.852 meV
kT at 400 K: 34.469 meV
given ratio at 300 K: 1000
ln of given ratio: 6.9078
barrier shift: 0.1786 eV
shift/kT at 400 K: 5.1808
ratio at 400 K, formula: 177.83
ratio at 400 K, k-space integral: 177.83
wrong linear scaling would give: 750
relative mass: 0.20; permittivity: 9.5
Richardson constant: 24.03 A/(cm^2 K^2)
doping: 1.0e+16 cm^-3
mobility at 300 K: 500 cm^2/Vs
mobility at 400 K: 325 cm^2/Vs
off barrier: 0.9000 eV; on: 0.7214 eV
forward read voltage: 0.10 V
J off at 300 K: 7.700e-08 A/cm^2
J off at 400 K: 3.026e-04 A/cm^2
J on at 300 K: 7.700e-05 A/cm^2
J on at 400 K: 5.381e-02 A/cm^2
growth 300 to 400 K, off current: 3929.6 times
growth 300 to 400 K, on current: 698.8 times
quotient of growth factors: 5.623
on/off prefactor ratio tried: 2.0
  its shift: 0.1607 eV
  its ratio at 400 K: 211.5
shift drift tried: -0.10 meV/K
  its ratio at 400 K: 133.0
off 300 K: image lowering 27.50 meV
  tunnel factor 1.265, diffusion factor 0.704
off 400 K: image lowering 26.83 meV
  tunnel factor 1.179, diffusion factor 0.590
on 300 K: image lowering 25.39 meV
  tunnel factor 1.229, diffusion factor 0.678
on 400 K: image lowering 24.53 meV
  tunnel factor 1.154, diffusion factor 0.550
ratio at 300 K with these, same shift: 862.9
ratio at 400 K with these, same shift: 151.7
shift reset to give 1000 at 300 K: 0.1825 eV
ratio at 400 K after reset: 169.1
largest occupation at unlowered barrier top: 1.5e-08
series layer thickness: 1.0 um
series drop, on state, 400 K: 10.34 uV
peak field: 0.050 MV/cm
rough breakdown field: 3 MV/cm
leakage that cuts the 300 K ratio by 10%: 8.6e-09 A/cm^2
no test failed
```
